# How much errors flatter the best of 100 equal candidates: a numerical check

```python
# Result under test: among n equally good candidates whose computed values
# carry independent Gaussian errors of standard deviation sigma, the apparent
# best is flattered on average by sigma*m_n, where m_n is the mean of the
# largest of n standard normal numbers; n = 100, sigma = 0.10 eV gives 0.25 eV.
# Symbols: Phi, phi = normal distribution function and density;
# rho = correlation of errors between candidates; tau = spread of true values;
# r = correlation of the errors of two methods for the same candidate.
import numpy as np
from scipy.integrate import quad
from scipy.stats import norm, t as student

n = 100
sigma = 0.10
true_offset = 1.50
rho = 0.5
tau = 0.20
r = 0.5
dof = 5
rng = np.random.default_rng(12345)


def exceed(z, count, dist=norm):
    """Probability that the largest of count numbers exceeds z."""
    return -np.expm1(count * np.log1p(-dist.sf(z)))


def mean_largest(count, dist=norm):
    """Mean of the largest of count numbers, from the tail integrals."""
    near = quad(exceed, 0, 10, args=(count, dist), limit=200)[0]
    far = quad(exceed, 10, np.inf, args=(count, dist), limit=200)[0]
    below = quad(lambda z: dist.cdf(z) ** count, -10, 0, limit=200)[0]
    return near + far - below


def density_moment(power, count):
    """Moment of the largest of count normal numbers, from its density."""
    def integrand(z):
        return z**power * count * norm.pdf(z) * norm.cdf(z) ** (count - 1)
    return quad(integrand, -10, 10, limit=200, points=[0, 2, 4])[0]


def screenings(spread=0.0, common=0.0, shared=0.0, batches=10, rows=10000):
    """Simulate studies; return the winner's true value, its error, and
    its error in a second method that shares part of the first error."""
    true_w, error_w, second_w = [], [], []
    index = np.arange(rows)
    for _ in range(batches):
        true = true_offset + spread * rng.standard_normal((rows, n))
        kept = np.sqrt(shared) * rng.standard_normal((rows, n))
        fresh = np.sqrt(1 - shared) * rng.standard_normal((rows, n))
        offset = np.sqrt(common) * rng.standard_normal((rows, 1))
        error = sigma * (offset + np.sqrt(1 - common) * (kept + fresh))
        winner = np.argmax(true + error, axis=1)
        new = np.sqrt(1 - shared) * rng.standard_normal(rows)
        true_w.append(true[index, winner])
        error_w.append(error[index, winner])
        second_w.append(sigma * (kept[index, winner] + new))
    return tuple(np.concatenate(x) for x in (true_w, error_w, second_w))


def standard_error(sample):
    return sample.std(ddof=1) / np.sqrt(sample.size)


def agrees(sample, expected):
    """Sample mean within five standard errors of the expected mean."""
    return abs(sample.mean() - expected) < 5 * standard_error(sample)


# Mean of the largest number: tail integral, density moment, closed values
m = mean_largest(n)
flattery = sigma * m
assert abs(m - density_moment(1, n)) < 1e-7
assert abs(mean_largest(2) - 1 / np.sqrt(np.pi)) < 1e-7
assert abs(mean_largest(3) - 1.5 / np.sqrt(np.pi)) < 1e-7
assert abs(flattery - 0.25) < 0.005

# Negligible part from negative z, and the tail beyond z = 5
negative_part = quad(lambda z: norm.cdf(z) ** n, -10, 0,
                     epsabs=0, limit=200)[0]
negative_bound = 2.0 ** (1 - n) * norm.pdf(0)
assert 0 < negative_part < negative_bound
tail = quad(exceed, 5, np.inf, args=(n,), epsabs=1e-12)[0]
tail_bound = n * norm.pdf(5) / 25
assert 0 < tail < tail_bound

# Sums that can be done by hand
z_half = 0.5 * np.arange(1, 11)
hand_sum = 0.5 * (0.5 + exceed(z_half, n).sum())
z_quarter = 0.25 * np.arange(1, 21)
finer_sum = 0.25 * (0.5 + exceed(z_quarter, n).sum())
assert abs(hand_sum - m) < 2e-3
assert abs(finer_sum - m) < 2e-4
z_tenth = 0.1 * np.arange(0, 51)
lower = 0.1 * exceed(z_tenth[1:], n).sum() - negative_bound
upper = 0.1 * exceed(z_tenth[:-1], n).sum() + tail_bound
assert lower < density_moment(1, n) < upper

# Upper bound that shows the slow growth with the number of candidates
for count in (2, 10, 100, 1000, 10000):
    assert mean_largest(count) < np.sqrt(2 * np.log(count))

# Simulated screenings of equally good candidates
_, error_w, second_w = screenings()
assert agrees(error_w, flattery)
assert agrees(second_w, 0.0)
sd = sigma * np.sqrt(density_moment(2, n) - density_moment(1, n) ** 2)
assert abs(error_w.std() / sd - 1) < 0.02
quantiles = {}
for p in (0.05, 0.50, 0.95):
    quantiles[p] = sigma * norm.ppf(p ** (1 / n))
    share = np.mean(error_w <= quantiles[p])
    assert abs(share - p) < 5 * np.sqrt(p * (1 - p) / error_w.size)

# Second method whose error is correlated with the first
_, _, second_corr = screenings(shared=r)
left_over = r * flattery
assert agrees(second_corr, left_over)

# Errors with the same correlation between every two candidates; their
# common part is drawn anew in each study
_, error_common, _ = screenings(common=rho)
flattery_common = np.sqrt(1 - rho) * flattery
assert agrees(error_common, flattery_common)

# Candidates that are not equally good
true_spread, error_spread, _ = screenings(spread=tau)
total = np.hypot(sigma, tau)
flattery_spread = sigma**2 / total * m
gain_spread = tau**2 / total * m
assert agrees(error_spread, flattery_spread)
assert agrees(true_spread - true_offset, gain_spread)

# Heavy-tailed errors with the same standard deviation
scale = sigma / np.sqrt(dof / (dof - 2))
flattery_heavy = scale * mean_largest(n, student(dof))
heavy_sample = scale * rng.standard_t(dof, size=(20000, n)).max(axis=1)
assert agrees(heavy_sample, flattery_heavy)

print(f"number of candidates: {n}")
print(f"error standard deviation sigma: {sigma:.2f} eV")
print(f"true band offset of every candidate: {true_offset:.2f} eV")
print("table: z, Phi(z), 1 - Phi(z)^100 (no units)")
for z in z_half:
    print(f"  {z:.1f}  {norm.cdf(z):.7f}  {exceed(z, n):.5f}")
print(f"trapezoidal sum, step 0.5: {hand_sum:.4f} (no unit)")
print(f"trapezoidal sum, step 0.25: {finer_sum:.4f} (no unit)")
print(f"m_100 by quadrature: {m:.4f} (no unit)")
print(f"bound on part from negative z: {negative_bound:.1e} (no unit)")
print(f"bound on tail beyond z = 5: {tail_bound:.1e} (no unit)")
print(f"lower bracket of m_100, step 0.1, rounded up: {lower:.4f} (no unit)")
print(f"upper bracket of m_100, step 0.1: {upper:.4f} (no unit)")
print(f"lower bracket of mean flattery, rounded up: {sigma * lower:.4f} eV")
print(f"upper bracket of mean flattery: {sigma * upper:.4f} eV")
print(f"mean flattery: {flattery:.4f} eV")
print(f"mean apparent offset of winner: {true_offset + flattery:.3f} eV")
print(f"number of simulated studies: {error_w.size}")
print(f"simulated mean flattery: {error_w.mean():.4f} eV")
print(f"its standard error: {standard_error(error_w):.5f} eV")
print(f"standard deviation of flattery: {sd:.4f} eV")
for p, value in quantiles.items():
    print(f"flattery, {100 * p:.0f} percent quantile: {value:.3f} eV")
for count in (10, 100, 1000):
    bound = sigma * np.sqrt(2 * np.log(count))
    print(f"n = {count}: mean flattery {sigma * mean_largest(count):.3f} eV,"
          f" upper bound {bound:.3f} eV")
print(f"correlation between every two candidates rho: {rho:.1f} (no unit)")
print(f"mean flattery with this correlation: {flattery_common:.3f} eV")
print(f"spread of true values tau: {tau:.2f} eV")
print(f"spread of apparent values s: {total:.4f} eV")
print(f"mean flattery with this spread: {flattery_spread:.3f} eV")
print(f"mean true gain with this spread: {gain_spread:.3f} eV")
print(f"Student errors, degrees of freedom: {dof}")
print(f"mean flattery with Student errors: {flattery_heavy:.3f} eV")
print(f"correlation between two methods r: {r:.1f} (no unit)")
print(f"mean error left in second method, equal candidates: {left_over:.3f} eV")
print("no test failed")
```

It prints:

```
number of candidates: 100
error standard deviation sigma: 0.10 eV
true band offset of every candidate: 1.50 eV
table: z, Phi(z), 1 - Phi(z)^100 (no units)
  0.5  0.6914625  1.00000
  1.0  0.8413447  1.00000
  1.5  0.9331928  0.99901
  2.0  0.9772499  0.89987
  2.5  0.9937903  0.46361
  3.0  0.9986501  0.12635
  3.5  0.9997674  0.02300
  4.0  0.9999683  0.00316
  4.5  0.9999966  0.00034
  5.0  0.9999997  0.00003
trapezoidal sum, step 0.5: 2.5077 (no unit)
trapezoidal sum, step 0.25: 2.5076 (no unit)
m_100 by quadrature: 2.5076 (no unit)
bound on part from negative z: 6.3e-31 (no unit)
bound on tail beyond z = 5: 5.9e-06 (no unit)
lower bracket of m_100, step 0.1, rounded up: 2.4576 (no unit)
upper bracket of m_100, step 0.1: 2.5576 (no unit)
lower bracket of mean flattery, rounded up: 0.2458 eV
upper bracket of mean flattery: 0.2558 eV
mean flattery: 0.2508 eV
mean apparent offset of winner: 1.751 eV
number of simulated studies: 100000
simulated mean flattery: 0.2507 eV
its standard error: 0.00014 eV
standard deviation of flattery: 0.0429 eV
flattery, 5 percent quantile: 0.189 eV
flattery, 50 percent quantile: 0.246 eV
flattery, 95 percent quantile: 0.328 eV
n = 10: mean flattery 0.154 eV, upper bound 0.215 eV
n = 100: mean flattery 0.251 eV, upper bound 0.303 eV
n = 1000: mean flattery 0.324 eV, upper bound 0.372 eV
correlation between every two candidates rho: 0.5 (no unit)
mean flattery with this correlation: 0.177 eV
spread of true values tau: 0.20 eV
spread of apparent values s: 0.2236 eV
mean flattery with this spread: 0.112 eV
mean true gain with this spread: 0.449 eV
Student errors, degrees of freedom: 5
mean flattery with Student errors: 0.315 eV
correlation between two methods r: 0.5 (no unit)
mean error left in second method, equal candidates: 0.125 eV
no test failed
```
